# Square-Root Field Law for the Conductance of Smooth Graphene Junctions: test program

```python
"""
Result under test: a smooth graphene p-n junction has the ballistic conductance
per width  G/W = (1/pi^2) sqrt(F/v)  in atomic units, where
  F = slope of the electron potential energy at the junction (total field),
  v = Dirac velocity, k = conserved transverse wave number,
  T(k) = exp(-pi v k^2 / F) = transmission, k = kF sin(theta).
The Dirac equation is solved directly for comparison. Its energies are divided
by hbar*v, so that they are wave numbers. The smooth profile used is
U(x) = U0 tanh(x/ell), whose central slope is F = U0/ell.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf


def transmission(k, energy, potential, x_edge, steps):
    """Solve psi' = (i eps sigma_x + k sigma_z) psi, eps = energy - potential.
    Start from the transmitted wave on the right and march to the left."""
    dx = 2 * x_edge / steps
    eps_l = energy - potential(-x_edge)
    eps_r = energy - potential(x_edge)
    p_l = np.sqrt(eps_l**2 - k**2)
    p_r = np.sqrt(eps_r**2 - k**2)
    down = (np.sign(eps_r) * p_r + 1j * k) / eps_r
    up = np.ones_like(down)
    for n in range(steps):
        eps = energy - potential(x_edge - (n + 0.5) * dx)
        w = (k**2 - eps**2) * dx**2
        c = 1 + w / 2 * (1 + w / 12 * (1 + w / 30))
        s = -dx * (1 + w / 6 * (1 + w / 20 * (1 + w / 42)))
        up, down = (c * up + s * (k * up + 1j * eps * down),
                    c * down + s * (1j * eps * up - k * down))
    incoming = (np.sign(eps_l) * p_l + 1j * k) / eps_l
    reflected = (-np.sign(eps_l) * p_l + 1j * k) / eps_l
    alpha = (down - reflected * up) / (incoming - reflected)
    return (p_r / abs(eps_r)) / (abs(alpha)**2 * p_l / abs(eps_l))


def tanh_profile(height, ell):
    return lambda x: height * math.tanh(x / ell)


nodes, weights = np.polynomial.legendre.leggauss(40)
theta = (nodes + 1) * math.pi / 4
theta_weight = weights * math.pi / 4


def open_modes(energy, height, ell, steps=4000):
    """Integral of T dk/(2 pi) over all angles, for each energy."""
    energy = np.atleast_1d(np.asarray(energy, float))[:, None]
    potential = tanh_profile(height, ell)
    edge = 8 * ell
    k_max = np.minimum(abs(energy - potential(-edge)),
                       abs(energy - potential(edge)))
    t = transmission(k_max * np.sin(theta), energy, potential, edge, steps)
    return (k_max * t * np.cos(theta) * theta_weight).sum(axis=1) / math.pi


# ---- uniform field: direct solution against the exponential, slope = 1
k_test = np.array([0.0, 0.3, 0.6, 1.0])
for shift in (0.0, 3.0):
    t_ramp = transmission(k_test, shift, lambda x: x, 15.0, 6000)
    assert np.max(abs(t_ramp - np.exp(-math.pi * k_test**2))) < 2e-3

# ---- integral solution of the uniform-field problem, slope = 1
mp.mp.dps = 20
k_w = mp.mpf('0.9')
kappa = k_w**2 / 2
nu = 1j * kappa
phase = mp.exp(1j * mp.pi / 4)


def g_closed(x):
    """The integral after expanding exp(-phase*x*t) in powers of x."""
    z = phase * x
    even = mp.mpf(4)**((1 - nu) / 2) * mp.gamma((1 - nu) / 2) \
        * mp.hyp1f1((1 - nu) / 2, mp.mpf(1) / 2, z**2)
    odd = mp.mpf(4)**((2 - nu) / 2) * mp.gamma(1 - nu / 2) \
        * mp.hyp1f1(1 - nu / 2, mp.mpf(3) / 2, z**2)
    return (even - z * odd) / 2


def b_wave(x):
    return mp.exp(-1j * x**2 / 2) * g_closed(x)


def a_wave(x):
    return (mp.diff(b_wave, x) - 1j * x * b_wave(x)) / k_w


x_mid = mp.mpf('0.8')
g_direct = mp.quad(lambda t: t**(-nu) * mp.exp(-phase * x_mid * t - t**2 / 4),
                   [0, 1, 3, 6, 10, 16])
assert abs(g_direct - g_closed(x_mid)) < 1e-8
for x0 in (mp.mpf('-0.6'), x_mid):
    residue = mp.diff(b_wave, x0, 2) + (x0**2 - 1j - k_w**2) * b_wave(x0)
    assert abs(residue) < 1e-6
a_far = abs(a_wave(mp.mpf(300)))**2
b_far = abs(b_wave(mp.mpf(-300)))**2
a_law = 2 * mp.pi * mp.exp(-mp.pi * kappa / 2) / mp.sinh(mp.pi * kappa)
b_law = 4 * mp.pi * mp.exp(mp.pi * kappa / 2)
assert abs(a_far / a_law - 1) < 0.01    # corrections fall off with distance
assert abs(b_far / b_law - 1) < 0.01

# ---- angular integral where the finite range of angles matters
for kf_test in (0.4, 1.0):
    angular = quad(lambda q: kf_test * math.cos(q) * math.exp(
        -math.pi * (kf_test * math.sin(q))**2), -math.pi / 2, math.pi / 2)[0]
    assert abs(angular - erf(math.sqrt(math.pi) * kf_test)) < 1e-9

# ---- worked example, rough typical parameters of a gated device
velocity = 1.0e6            # m/s
U0 = 0.12                   # eV
ell = 40.0                  # nm
temperature = 300.0         # K
mobility = 5.0e4            # cm^2/(V s)
lattice = 0.246             # nm
hbar_v = const.hbar * velocity / const.e * 1e9      # eV nm
kF = U0 / hbar_v                                    # 1/nm
field = U0 / ell                                    # eV/nm
quantum = const.e**2 / const.h                      # S
au = const.physical_constants


def formula(slope):
    """G/W in mS/um from the atomic-unit law; slope in eV/nm."""
    f_au = slope * 1e9 / au['atomic unit of electric field'][0]
    v_au = velocity / au['atomic unit of velocity'][0]
    g_au = math.sqrt(f_au / v_au) / math.pi**2
    return g_au * const.e**2 / const.hbar / au['Bohr radius'][0] * 1e-3


def to_mS_um(modes_per_nm):
    return 4 * quantum * modes_per_nm * 1e9 * 1e-3


G_formula = formula(field)
G_full = to_mS_um(open_modes(0.0, kF, ell)[0])
assert abs(G_full / G_formula - 1) < 0.02

# ---- sum over quantized transverse momenta of a strip one micrometre wide
width = 1000.0
k_n = 2 * math.pi * np.arange(-400, 401) / width
channels = np.exp(-math.pi * hbar_v * k_n**2 / field).sum()
assert abs(to_mS_um(channels / width) / G_formula - 1) < 1e-5

# ---- angular transmission of the smooth profile
degrees = np.array([0.0, 10.0, 20.0, 30.0])
angle = np.radians(degrees)
T_full = transmission(kF * np.sin(angle), 0.0, tanh_profile(kF, ell),
                      8 * ell, 4000)
T_formula = np.exp(-math.pi * hbar_v * (kF * np.sin(angle))**2 / field)
T_action = np.exp(-2 * math.pi * kF * ell * (1 - np.cos(angle)))
assert np.max(abs(T_full / T_action - 1)) < 0.01
half_angle = math.degrees(math.asin(math.sqrt(
    math.log(2) * field / (math.pi * hbar_v)) / kF))

# ---- field scaling: only the junction length changes
lengths = np.array([20.0, 40.0, 80.0, 160.0])
G_scan = np.array([to_mS_um(open_modes(0.0, kF, L)[0]) for L in lengths])
G_law = np.array([formula(U0 / L) for L in lengths])
exponent = np.polyfit(np.log(U0 / lengths), np.log(G_scan), 1)[0]
assert abs(exponent - 0.5) < 0.01
curvature = -3 / (16 * math.pi * kF * lengths)
assert np.max(abs(G_scan / G_law - 1 - curvature)) < 5e-4

# ---- same field, doubled Fermi wave number
G_double = to_mS_um(open_modes(0.0, 2 * kF, 2 * ell)[0])
assert abs(G_double / G_full - 1) < 0.01

# ---- sharp junction: the square-root law must fail
G_sharp = np.array([to_mS_um(open_modes(0.0, kF, L)[0]) for L in (0.5, 1.0)])
sharp_exponent = math.log(G_sharp[0] / G_sharp[1]) / math.log(2)
G_sharvin = to_mS_um(kF / math.pi)
assert abs(sharp_exponent) < 0.1
assert abs(G_sharp[0] / G_sharvin - 2 / 3) < 0.01

# ---- energy away from the centre: the local slope counts
off_centre = to_mS_um(open_modes(0.5 * kF, kF, ell)[0]) / G_full
local_slope = math.sqrt(1 - 0.5**2)
assert abs(off_centre / local_slope - 1) < 0.03

# ---- thermal average over energies below and above the step
kT = const.k * temperature / const.e
x24, w24 = np.polynomial.legendre.leggauss(24)
E_low, w_low = U0 * (x24 + 1) / 2, w24 * U0 / 2
E_high, w_high = U0 + 6 * kT * (x24 + 1), w24 * 6 * kT
E_all = np.concatenate([E_low, E_high])
thermal = np.concatenate([w_low, w_high]) / (
    2 * kT * np.cosh(E_all / (2 * kT))**2)
assert abs(thermal.sum() - 1) < 1e-4
G_parts = thermal * to_mS_um(open_modes(E_all / hbar_v, kF, ell))
G_below, G_above = G_parts[:24].sum(), G_parts[24:].sum()
G_thermal = G_below + G_above

# ---- band distortion from the nearest-neighbour honeycomb lattice
phi = np.linspace(0, 2 * math.pi, 361)
qx = 4 * math.pi / (3 * lattice) + kF * np.cos(phi)
qy = kF * np.sin(phi)
band = abs(1 + 2 * np.cos(qx * lattice / 2)
           * np.exp(1j * qy * lattice * math.sqrt(3) / 2))
distortion = np.max(abs(band / (math.sqrt(3) / 2 * lattice * kF) - 1))

# ---- disorder: Drude resistance outside the central zone, rough estimate
density = kF**2 / math.pi * 1e14                    # 1/cm^2
mean_free_path = const.hbar * kF * 1e9 * mobility * 1e-4 / const.e * 1e9
zone = math.sqrt(hbar_v / field)
sheet = 1 / (const.e * density * mobility)          # ohm
drude_length = 2 * quad(lambda x: 1 / math.tanh(x / ell)**2, zone, 2 * ell)[0]
R_disorder = sheet * drude_length * 1e-3            # ohm um
R_junction = 1e3 / G_formula                        # ohm um
velocity_change = 1.1**-0.5 - 1

print(f"Dirac velocity: {velocity:.2e} m/s")
print(f"hbar times velocity: {hbar_v:.4f} eV nm")
print(f"potential height U0: {U0:.3f} eV")
print(f"junction length ell: {ell:.1f} nm")
print(f"Fermi wave number kF: {kF:.4f} 1/nm")
print(f"carrier density each side: {density:.3e} 1/cm^2")
print(f"kF times ell: {kF * ell:.3f}")
print(f"junction field: {field * 10:.4f} MV/cm")
print(f"length sqrt(hbar v/F): {zone:.2f} nm")
print(f"half-transmission angle: {half_angle:.2f} degrees")
for d, t1, t2 in zip(degrees, T_formula, T_full):
    print(f"T at {d:.0f} deg: formula {t1:.5f}, full {t2:.5f}")
print(f"open channels per um, per spin and valley: {channels:.3f}")
print(f"G/W formula: {G_formula:.4f} mS/um")
print(f"G/W formula: {G_formula * 1e-7 / quantum:.5f} e^2/h per angstrom")
print(f"G/W full solution, 0 K: {G_full:.4f} mS/um")
print(f"junction resistance times width: {R_junction:.1f} ohm um")
print(f"Sharvin G/W without junction: {G_sharvin:.4f} mS/um")
for L, g1, g2 in zip(lengths, G_law, G_scan):
    print(f"ell {L:.0f} nm: F {U0 / L * 10:.4f} MV/cm, "
          f"formula {g1:.4f}, full {g2:.4f} mS/um")
print(f"fitted field exponent: {exponent:.4f}")
print(f"G/W at same F, doubled kF: {G_double:.4f} mS/um")
print(f"exponent, ell 0.5 to 1 nm: {sharp_exponent:.4f}")
print(f"G/Sharvin at ell 0.5 nm: {G_sharp[0] / G_sharvin:.4f}")
print(f"curvature effect on G: {100 * (G_full / G_formula - 1):.2f} percent")
print(f"G(E=U0/2)/G(0): full {off_centre:.4f}, local slope {local_slope:.4f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"G/W full solution, 300 K: {G_thermal:.4f} mS/um")
print(f"  part from |E| below U0: {G_below:.4f} mS/um")
print(f"  part from |E| above U0: {G_above:.4f} mS/um")
print(f"thermal effect on G: {100 * (G_thermal / G_full - 1):.2f} percent")
print(f"lattice constant: {lattice:.3f} nm")
print(f"largest band distortion at kF: {100 * distortion:.2f} percent")
print(f"mobility: {mobility:.0f} cm^2/(V s)")
print(f"mean free path: {mean_free_path:.0f} nm")
print(f"disorder resistance times width: {R_disorder:.1f} ohm um")
print(f"disorder/junction resistance: "
      f"{100 * R_disorder / R_junction:.1f} percent")
print(f"G change for 10 percent larger v: {100 * velocity_change:.2f} percent")
print("finished without a failed check")
```

Output:

```
Dirac velocity: 1.00e+06 m/s
hbar times velocity: 0.6582 eV nm
potential height U0: 0.120 eV
junction length ell: 40.0 nm
Fermi wave number kF: 0.1823 1/nm
carrier density each side: 1.058e+12 1/cm^2
kF times ell: 7.292
junction field: 0.0300 MV/cm
length sqrt(hbar v/F): 14.81 nm
half-transmission angle: 10.02 degrees
T at 0 deg: formula 1.00000, full 1.00000
T at 10 deg: formula 0.50116, full 0.49852
T at 20 deg: formula 0.06857, full 0.06308
T at 30 deg: formula 0.00326, full 0.00216
open channels per um, per spin and valley: 10.745
G/W formula: 1.6650 mS/um
G/W formula: 0.00430 e^2/h per angstrom
G/W full solution, 0 K: 1.6513 mS/um
junction resistance times width: 600.6 ohm um
Sharvin G/W without junction: 8.9927 mS/um
ell 20 nm: F 0.0600 MV/cm, formula 2.3547, full 2.3156 mS/um
ell 40 nm: F 0.0300 MV/cm, formula 1.6650, full 1.6513 mS/um
ell 80 nm: F 0.0150 MV/cm, formula 1.1774, full 1.1725 mS/um
ell 160 nm: F 0.0075 MV/cm, formula 0.8325, full 0.8308 mS/um
fitted field exponent: 0.4930
G/W at same F, doubled kF: 1.6616 mS/um
exponent, ell 0.5 to 1 nm: 0.0228
G/Sharvin at ell 0.5 nm: 0.6631
curvature effect on G: -0.82 percent
G(E=U0/2)/G(0): full 0.8557, local slope 0.8660
temperature: 300 K
thermal energy kT: 0.02585 eV
G/W full solution, 300 K: 1.5289 mS/um
  part from |E| below U0: 1.4921 mS/um
  part from |E| above U0: 0.0368 mS/um
thermal effect on G: -7.41 percent
lattice constant: 0.246 nm
largest band distortion at kF: 0.66 percent
mobility: 50000 cm^2/(V s)
mean free path: 600 nm
disorder resistance times width: 32.2 ohm um
disorder/junction resistance: 5.4 percent
G change for 10 percent larger v: -4.65 percent
finished without a failed check
```
